# Frenkel and charge-transfer excitons from the Bethe-Salpeter equation: test program

```python
# Result under test: in localized orbitals the static BSE (TDA, real closed-shell orbitals)
#   A[ia,jb] = d_ij H_ab - d_ab H_ij + 2s (ia|jb) - (ij|W|ab),  s=1 singlet, s=0 triplet,
# reduces to a Frenkel Hamiltonian. Site energy (HOMO h, LUMO l): Eg - W0 + 2s K0 with
# W0=(hh|W|ll), K0=(hl|hl). Coupling J = s(rho1|rho2) + J_W + J_SE, where
# (rho1|rho2) = [mu^2-3(mu.n)^2]/R^3 - mu_a O_bcd T_abcd/3 + ..., rho = transition density,
# mu, O its first and third moments, T derivatives of 1/R; J_W = -(h1h2|W|l1l2), of second
# order in intermolecular overlap (roughly ~ S_h S_l in cofacial stacks, S orbital overlaps);
# J_SE = -2 te th/Delta through charge-transfer (CT) pairs at Eg-1/R.
# System: ethylene aggregates, STO-3G, RHF orbitals, static RPA W, one-shot COHSEX H.
import numpy as np
from scipy.constants import physical_constants as pc, c as clight, e as qe
from scipy.linalg import block_diag, eigh, eigvalsh, cholesky
from scipy.special import zeta
from pyscf import gto, scf, ao2mo, tdscf
scf.hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]; MEV = 1e3*EV
A0 = pc['Bohr radius'][0]; ANG = 1e-10/A0
DEBYE = qe*A0*clight/1e-21
rcc, rch, ang = 1.34, 1.09, 121.0
hx, hy = rcc/2 - rch*np.cos(np.radians(ang)), rch*np.sin(np.radians(ang))
GEO = [('C', (rcc/2, 0, 0)), ('C', (-rcc/2, 0, 0))] + \
      [('H', (sx*hx, sy*hy, 0)) for sx in (1, -1) for sy in (1, -1)]

def rhf(shifts, dm0=None):
    atoms = [(a, tuple((np.array(x) + np.array(t))*ANG)) for t in shifts for a, x in GEO]
    mol = gto.M(atom=atoms, basis='sto-3g', unit='Bohr', verbose=0)
    mf = scf.RHF(mol); mf.chkfile = None
    mf._eri = mol.intor('int2e', aosym='s8')
    mf.conv_tol = 1e-12; mf.conv_tol_grad = 1e-8
    mf.kernel(dm0); assert mf.converged
    return mol, mf

def pair_energy(H, no):
    nv = len(H) - no
    return (np.einsum('ij,ab->iajb', np.eye(no), H[no:, no:])
            - np.einsum('ij,ab->iajb', H[:no, :no], np.eye(nv))).reshape(no*nv, -1)

def inputs(mf, C, no):
    n = C.shape[1]; P = no*(n - no)
    F = C.T @ mf.get_fock() @ C
    g = ao2mo.incore.full(mf._eri, C, compact=False).reshape(n, n, n, n)
    gp = g[:, :, :no, no:].reshape(n*n, P)
    V = g[:no, no:, :no, no:].reshape(P, P)
    Wp = (-4*gp @ np.linalg.solve(pair_energy(F, no) + 4*V, gp.T)).reshape(n, n, n, n)
    sign = np.where(np.arange(n) < no, -1.0, 1.0)
    return F, F + 0.5*np.einsum('prrq,r->pq', Wp, sign), g, g + Wp

def bse(H, g, W, no, x):
    P = no*(len(H) - no); K = g[:no, no:, :no, no:].reshape(P, P)
    A = pair_energy(H, no) + x*K - W[:no, :no, no:, no:].transpose(0, 2, 1, 3).reshape(P, P)
    B = x*K - W[:no, no:, :no, no:].transpose(0, 3, 2, 1).reshape(P, P)
    return A, B

def full_bse(A, B):
    L = cholesky(A - B, lower=True)
    w2, T = eigh(L.T @ (A + B) @ L); w = np.sqrt(w2)
    return w, L @ T/np.sqrt(w)

# ---------- monomer ----------
mol1, mf1 = rhf([(0, 0, 0)]); C1 = mf1.mo_coeff; n1 = len(C1); no1 = mol1.nelectron//2
nv1 = n1 - no1; h, l = no1 - 1, no1; hl = h*nv1
F, H, g, W = inputs(mf1, C1, no1)
gp = g[:, :, :no1, no1:].reshape(n1*n1, -1)
dyson = g.reshape(n1*n1, -1) - 4*gp @ np.linalg.solve(
    pair_energy(F, no1), W[:no1, no1:].reshape(no1*nv1, -1))
assert abs(dyson - W.reshape(n1*n1, -1)).max() < 1e-10
for singlet, x in ((True, 2), (False, 0)):      # unscreened limit against pyscf CIS
    td = tdscf.TDA(mf1); td.singlet = singlet; td.nstates = 3; td.kernel()
    ecis = eigvalsh(bse(F, g, g, no1, x)[0])
    assert all(abs(ecis - e).min() < 1e-6 for e in td.e)
AS, BS = bse(H, g, W, no1, 2); AT, _ = bse(H, g, W, no1, 0)
eS, vS = eigh(AS); eT, vT = eigh(AT)
sp = np.arange(2*n1)//2; spin = np.arange(2*n1) % 2
same = (spin[:, None] == spin[None, :])*1.0
so = lambda t: t[np.ix_(sp, sp, sp, sp)]*same[:, :, None, None]*same[None, None]
eso = eigvalsh(bse(H[np.ix_(sp, sp)]*same, so(g), so(W), 2*no1, 1)[0])
assert abs(eso - np.sort(np.r_[eS, eT, eT, eT])).max() < 1e-10
wF, zF = full_bse(AS, BS)
kS, kT, kF = (np.argmax(abs(v[hl])) for v in (vS, vT, zF))
XS, XT, XF = vS[:, kS], vT[:, kT], zF[:, kF]
Eg, W0, v0, K0 = H[l, l] - H[h, h], W[h, h, l, l], g[h, h, l, l], g[h, l, h, l]
assert 0 < W0 < v0 and 0 <= Eg - W0 - eT[kT] < 0.03
assert eT[kT] < eS[kS] < Eg - W0 + 2*K0

def moments(X):
    gam = np.sqrt(2)*C1[:, :no1] @ X.reshape(no1, nv1) @ C1[:, no1:].T
    m = [np.einsum('...pq,pq->...', mol1.intor(k), gam)
         for k in ('int1e_ovlp', 'int1e_r', 'int1e_rr', 'int1e_rrr')]
    assert abs(m[0]) < 1e-9 and abs(m[2]).max() < 1e-6
    return m[1], m[3].reshape(3, 3, 3)

def multipole(X, Rvec):
    mu, O = moments(X); Rv = np.array(Rvec)*ANG; R = np.linalg.norm(Rv); n = Rv/R; d = np.eye(3)
    T4 = 105*np.einsum('a,b,c,d->abcd', n, n, n, n)
    for s in ('ab,c,d', 'ac,b,d', 'ad,b,c', 'bc,a,d', 'bd,a,c', 'cd,a,b'):
        T4 -= 15*np.einsum(s + '->abcd', d, n, n)
    for s in ('ab,cd', 'ac,bd', 'ad,bc'):
        T4 += 3*np.einsum(s + '->abcd', d, d)
    return (mu @ mu - 3*(mu @ n)**2)/R**3, -np.einsum('a,bcd,abcd', mu, O, T4)/(3*R**5)

norm = np.linalg.norm
mu_hl, muS, muF = (norm(moments(X)[0]) for X in (np.eye(no1*nv1)[hl], XS, XF))
assert muS < mu_hl
print(f"geometry: C=C {rcc} A, C-H {rch} A, HCC {ang} deg; {no1} occ, {nv1} vir orbitals")
print(f"HF gap {(F[l,l]-F[h,h])*EV:.3f} eV; COHSEX gap Eg {Eg*EV:.3f} eV")
print(f"bare (hh|ll) {v0*EV:.3f} eV; W0 {W0*EV:.3f} eV; K0 {K0*EV:.3f} eV")
print(f"Eg-W0 {(Eg-W0)*EV:.3f} eV; Eg-W0+2K0 {(Eg-W0+2*K0)*EV:.3f} eV")
print(f"monomer TDA triplet {eT[kT]*EV:.3f} eV, hl weight {XT[hl]**2:.4f}")
print(f"monomer TDA singlet {eS[kS]*EV:.3f} eV, hl weight {XS[hl]**2:.4f}")
print(f"monomer full-BSE singlet {wF[kF]*EV:.3f} eV")
print(f"mu hl-only {mu_hl:.4f}, TDA {muS:.4f}, full BSE {muF:.4f} e*bohr")
print(f"mu TDA {muS*DEBYE:.3f} D; third moments xxx,xyy,xzz "
      + ", ".join(f"{moments(XS)[1][0,k,k]*np.sign(moments(XS)[0][0]):.3f}" for k in range(3))
      + " e*bohr^3")

# ---------- aggregates in localized orbitals ----------
class Aggregate:
    def __init__(s, shifts):
        N = len(shifts); s.no, s.nv = N*no1, N*nv1
        s.mol, s.mf = rhf(shifts, block_diag(*[mf1.make_rdm1()]*N))
        S = s.mol.intor('int1e_ovlp'); C = s.mf.mo_coeff; loc = []; ov = []
        for Cs, Cm in ((C[:, :s.no], C1[:, :no1]), (C[:, s.no:], C1[:, no1:])):
            E = block_diag(*[Cm]*N); U, _, Vt = np.linalg.svd(Cs.T @ S @ E)
            loc.append(Cs @ U @ Vt); ov.append(E.T @ S @ E)
        s.C = np.hstack(loc); s.Sh = ov[0][h, no1 + h]; s.Sl = ov[1][0, nv1]
        _, s.H, s.g, s.W = inputs(s.mf, s.C, s.no)
        s.AS, s.BS = bse(s.H, s.g, s.W, s.no, 2); s.AT = bse(s.H, s.g, s.W, s.no, 0)[0]
        s.S, s.T = eigh(s.AS), eigh(s.AT)
    def site(s, X, m):
        M = np.zeros((s.no, s.nv)); M[m*no1:(m+1)*no1, m*nv1:(m+1)*nv1] = X.reshape(no1, nv1)
        return M.ravel()
    def pair(s, m, n):
        return (m*no1 + h)*s.nv + n*nv1
    def half_split(s, ev, X):
        a, b = s.site(X, 0), s.site(X, 1)
        p, q = np.argmax(abs((a + b) @ ev[1])), np.argmax(abs((a - b) @ ev[1]))
        return (ev[0][p] - ev[0][q])/2, p, q

res = {}
for R in (3.5, 4.0, 5.0, 8.0, 16.0):
    d = Aggregate([(0, 0, 0), (0, 0, R)]); a, b = d.site(XS, 0), d.site(XS, 1)
    Jx = a @ (d.AS - d.AT) @ b; Jd, Jo = multipole(XS, (0, 0, R))
    JW = d.AT[d.pair(0, 0), d.pair(1, 1)]
    JS, JT = d.half_split(d.S, XS)[0], d.half_split(d.T, XT)[0]
    res[R] = dict(d=d, Jx=Jx, Jd=Jd, Jo=Jo, JW=JW, JS=JS, JT=JT, SS=d.Sh*d.Sl)
    print(f"R {R} A: J_exch {Jx*MEV:.3f}, dip {Jd*MEV:.3f}, oct {Jo*MEV:.3f}, "
          f"D {(a@d.AS@a-eS[kS])*MEV:.3f} meV")
    print(f"  half-split S {JS*MEV:.3f}, T {JT*MEV:.2e}, J_W(hl) {JW*MEV:.2e} meV; "
          f"S_h {d.Sh:.2e}, S_l {d.Sl:.2e}")
# invariance: canonical and randomly rotated orbitals, all ingredients rebuilt
d = res[4.0]['d']; rng = np.random.default_rng(1)
Q = block_diag(*[np.linalg.qr(rng.normal(size=(k, k)))[0] for k in (d.no, d.nv)])
for C in (d.mf.mo_coeff, d.mf.mo_coeff @ Q):
    _, Hc, gc, Wc = inputs(d.mf, C, d.no)
    for x, ref in ((2, d.S[0]), (0, d.T[0])):
        assert abs(eigvalsh(bse(Hc, gc, Wc, d.no, x)[0]) - ref).max() < 1e-9
# multipole expansion against the two-electron integrals; remainder is relative order R^-4
r = res[16.0]
assert abs(r['Jx']/r['Jd'] - 1) < 0.02 and abs(r['Jx']/(r['Jd'] + r['Jo']) - 1) < 2e-3
assert abs(res[8.0]['Jx']/(res[8.0]['Jd'] + res[8.0]['Jo']) - 1) < 0.03
for R, tol in ((5.0, 0.05), (8.0, 0.02), (16.0, 0.01)):
    assert abs(res[R]['JS']/res[R]['Jx'] - 1) < tol
for R in (8.0, 16.0):
    assert abs(res[R]['JT']) < 1e-3*abs(res[R]['JS'])
ratio = [-res[R]['JW']/res[R]['SS'] for R in (3.5, 4.0, 5.0)]
assert min(ratio) > 0 and max(ratio)/min(ratio) < 3
assert abs(res[5.0]['JW']/res[3.5]['JW']) < 0.02
print("-J_W/(S_h S_l) at 3.5, 4, 5 A: " + ", ".join(f"{q*EV:.2f}" for q in ratio) + " eV")
# superexchange
for R in (3.5, 4.0):
    d = res[R]['d']; f1, f2, c12, c21 = d.pair(0, 0), d.pair(1, 1), d.pair(0, 1), d.pair(1, 0)
    te, th, De = d.AT[f1, c12], d.AT[f1, c21], d.AT[c12, c12] - d.AT[f1, f1]
    Jse = -2*te*th/De; Jp = res[R]['JW'] + Jse; scale = abs(res[R]['JW']) + abs(Jse)
    e4, v4 = eigh(d.AT[np.ix_([f1, f2, c12, c21], [f1, f2, c12, c21])])
    J4 = (e4[np.argmax(abs(v4[0] + v4[1]))] - e4[np.argmax(abs(v4[0] - v4[1]))])/2
    assert abs(J4 - Jp) < 0.03*scale and abs(res[R]['JT'] - Jp) < 0.3*scale
    print(f"triplet R {R} A: te {te*MEV:.2f}, th {th*MEV:.2f} meV, Delta {De*EV:.3f} eV")
    print(f"  J_SE {Jse*MEV:.4f}, J_W+J_SE {Jp*MEV:.4f}, 4x4 exact {J4*MEV:.4f} meV")
    a, b = d.site(XS*np.sign(XS[hl]), 0), d.site(XS*np.sign(XS[hl]), 1)
    te, th, De = (a @ d.AS)[c12], (a @ d.AS)[c21], d.AS[c12, c12] - a @ d.AS @ a
    Jp = a @ d.AS @ b - 2*te*th/De
    if R == 4.0:
        assert abs(Jp/res[R]['JS'] - 1) < 0.1
    print(f"singlet R {R} A: te {te*MEV:.2f}, th {th*MEV:.2f} meV, Delta {De*EV:.3f} eV")
    print(f"  <1|A|2> {a@d.AS@b*MEV:.3f}, J_SE {-2*te*th/De*MEV:.3f}, sum {Jp*MEV:.3f} meV")
# CT energy, dipole strengths and full BSE at 16 A
d = r['d']; cc = [d.pair(0, 1), d.pair(1, 0)]
ect = [ev[0][np.argmax((ev[1][cc]**2).sum(0))] for ev in (d.S, d.T)]
assert abs(ect[0] - (Eg - 1/(16*ANG))) < 1e-3 and abs(ect[0] - ect[1]) < 1e-6
print(f"CT at 16 A: S {ect[0]*EV:.4f}, T {ect[1]*EV:.4f}, Eg-1/R {(Eg-1/(16*ANG))*EV:.4f} eV"
      f" (1/R {EV/(16*ANG):.4f} eV)")
dip = np.einsum('xpq,pi,qa->xia', d.mol.intor('int1e_r'), d.C[:, :d.no], d.C[:, d.no:],
                optimize=True).reshape(3, -1)*np.sqrt(2)
_, p, q = d.half_split(d.S, XS)
sp_, sm_ = norm(dip @ d.S[1][:, p])**2/muS**2, norm(dip @ d.S[1][:, q])**2/muS**2
assert abs(sp_ - 2) < 0.02 and sm_ < 1e-4 and d.S[0][p] > d.S[0][q]
print(f"dipole strength/mu^2 at 16 A: in-phase {sp_:.4f}, out-of-phase {sm_:.1e}")
JF = d.half_split(full_bse(d.AS, d.BS), XF)[0]; JFd, JFo = multipole(XF, (0, 0, 16.0))
assert abs(JF/(JFd + JFo) - 1) < 0.01
print(f"full BSE 16 A: half-split {JF*MEV:.4f}, dip {JFd*MEV:.4f}, oct {JFo*MEV:.4f} meV")
d = Aggregate([(0, 0, 0), (16.0, 0, 0)]); Jt = d.half_split(d.S, XS)[0]
Jd, Jo = multipole(XS, (16.0, 0, 0))
assert Jt < 0 and abs(Jt/(Jd + Jo) - 1) < 0.01 and abs(Jt/r['JS'] + 2) < 0.06
print(f"head-to-tail 16 A: half-split {Jt*MEV:.4f}, dip {Jd*MEV:.4f}, oct {Jo*MEV:.4f} meV")
# trimer: Frenkel matrix from monomer data only, against the complete BSE
d = Aggregate([(0, 0, 0), (0, 0, 10.0), (0, 0, 20.0)])
J1, J2 = sum(multipole(XS, (0, 0, 10.0))), sum(multipole(XS, (0, 0, 20.0)))
ef = eigvalsh(np.array([[0, J1, J2], [J1, 0, J1], [J2, J1, 0]]))
wt = ((np.array([d.site(XS, m) for m in range(3)]) @ d.S[1])**2).sum(0)
eb = np.sort(d.S[0][np.argsort(wt)[-3:]]) - eS[kS]
assert abs(ef - eb).max() < 0.05*J1
print(f"trimer 10 A: J1 {J1*MEV:.4f}, J2 {J2*MEV:.4f} meV")
print("  Frenkel E-E0: " + ", ".join(f"{x*MEV:.3f}" for x in ef) + " meV")
print("  full TDA E-E0: " + ", ".join(f"{x*MEV:.3f}" for x in eb) + " meV")
# dipole chain band edges: ring of 400 sites, truncation error about 1/200^2
k = np.arange(400); dist = abs(k[:, None] - k[None, :]); dist = np.minimum(dist, 400 - dist)
ring = eigvalsh(np.where(dist > 0, 1.0/np.maximum(dist, 1)**3, 0.0))
assert abs(ring[-1] - 2*zeta(3)) < 1e-4 and abs(ring[0] + 1.5*zeta(3)) < 1e-4
Jd = multipole(XS, (0, 0, 10.0))[0]
print(f"chain edges/J1: {2*zeta(3):.4f}, {-1.5*zeta(3):.4f}; ring {ring[-1]:.4f}, {ring[0]:.4f}")
print(f"stack 10 A: dipole J1 {Jd*MEV:.3f}, edges {2*zeta(3)*Jd*MEV:.3f}, "
      f"{-1.5*zeta(3)*Jd*MEV:.3f}, width {3.5*zeta(3)*Jd*MEV:.3f} meV")
print("OK")
```

Running it gives:

```
geometry: C=C 1.34 A, C-H 1.09 A, HCC 121.0 deg; 8 occ, 6 vir orbitals
HF gap 17.414 eV; COHSEX gap Eg 18.613 eV
bare (hh|ll) 13.846 eV; W0 12.297 eV; K0 4.683 eV
Eg-W0 6.316 eV; Eg-W0+2K0 15.682 eV
monomer TDA triplet 6.177 eV, hl weight 0.9932
monomer TDA singlet 13.684 eV, hl weight 0.9206
monomer full-BSE singlet 12.316 eV
mu hl-only 1.8432, TDA 1.6252, full BSE 1.3129 e*bohr
mu TDA 4.131 D; third moments xxx,xyy,xzz 6.629, 2.771, 2.654 e*bohr^3
R 3.5 A: J_exch 262.195, dip 248.411, oct 12.766, D -3.178 meV
  half-split S 359.662, T 1.86e+01, J_W(hl) -5.32e-01 meV; S_h -1.57e-02, S_l -9.49e-03
R 4.0 A: J_exch 173.542, dip 166.416, oct 6.548, D -2.225 meV
  half-split S 182.818, T 1.79e+00, J_W(hl) -5.29e-02 meV; S_h -4.23e-03, S_l -2.45e-03
R 5.0 A: J_exch 87.501, dip 85.205, oct 2.146, D -0.840 meV
  half-split S 87.582, T 6.59e-03, J_W(hl) -1.38e-04 meV; S_h -1.74e-04, S_l -9.75e-05
R 8.0 A: J_exch 21.014, dip 20.802, oct 0.205, D -0.093 meV
  half-split S 21.016, T 2.30e-11, J_W(hl) -7.17e-16 meV; S_h -8.56e-11, S_l -4.75e-11
R 16.0 A: J_exch 2.607, dip 2.600, oct 0.006, D -0.003 meV
  half-split S 2.607, T 0.00e+00, J_W(hl) -3.40e-28 meV; S_h 0.00e+00, S_l 0.00e+00
-J_W/(S_h S_l) at 3.5, 4, 5 A: 3.57, 5.10, 8.15 eV
triplet R 3.5 A: te 239.14, th -338.65 meV, Delta 8.319 eV
  J_SE 19.4689, J_W+J_SE 18.9366, 4x4 exact 18.8409 meV
singlet R 3.5 A: te 242.00, th -294.21 meV, Delta 0.950 eV
  <1|A|2> 261.738, J_SE 149.875, sum 411.613 meV
triplet R 4.0 A: te 73.19, th -112.90 meV, Delta 8.794 eV
  J_SE 1.8791, J_W+J_SE 1.8262, 4x4 exact 1.8254 meV
singlet R 4.0 A: te 74.73, th -98.14 meV, Delta 1.426 eV
  <1|A|2> 173.496, J_SE 10.286, sum 183.782 meV
CT at 16 A: S 17.7149, T 17.7149, Eg-1/R 17.7130 eV (1/R 0.9000 eV)
dipole strength/mu^2 at 16 A: in-phase 1.9984, out-of-phase 4.6e-23
full BSE 16 A: half-split 1.7017, dip 1.6970, oct 0.0047 meV
head-to-tail 16 A: half-split -5.1785, dip -5.2005, oct 0.0211 meV
trimer 10 A: J1 10.7177, J2 1.3334 meV
  Frenkel E-E0: -14.505, -1.333, 15.838 meV
  full TDA E-E0: -14.586, -1.365, 15.758 meV
chain edges/J1: 2.4041, -1.8031; ring 2.4041, -1.8031
stack 10 A: dipole J1 10.651, edges 25.605, -19.204, width 44.809 meV
OK
```
